# Depletion width and barrier height in a field-dependent dielectric: verification in Python

```python
"""Depletion layer in a dielectric with field-dependent permittivity.
Result under test: barrier = phi0*(cosh(w/w0) - 1), where
  dD/dE = eps/sqrt(1 + (E/E0)^2)   differential permittivity
  w   depletion width, N  density of frozen, singly charged dopants
  w0 = eps*E0/(q*N),  phi0 = eps*E0^2/(q*N)
The barrier is the potential drop from interface to neutral bulk.
All internal quantities are in SI units."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar = const.e, const.k, const.hbar

# Round model inputs, rough regime of acceptor-doped strontium titanate
eps_rel, E0, N, barrier, T = 300.0, 0.5e8, 1e26, 0.6, 300.0
eps = eps_rel * const.epsilon_0
rho = q * N
w0, phi0 = eps * E0 / rho, eps * E0**2 / rho
thermal_voltage = kB * T / q
MVcm, nm = 1e8, 1e-9


def diff_perm(E):
    return eps / np.sqrt(1 + (E / E0)**2)


def width_formula(phi, w_scale=w0, phi_scale=phi0):
    return w_scale * np.arccosh(1 + phi / phi_scale)


def width_linear(phi):
    return np.sqrt(2 * eps * phi / rho)


def integrate_poisson(phi_target):
    """March from the depletion edge until the barrier is reached.
    Only the differential permittivity enters."""
    def rhs(y, state):
        return [rho / diff_perm(state[0]), state[0]]

    def reached(y, state):
        return state[1] - phi_target
    reached.terminal = True
    length = 1.2 * width_linear(phi_target)
    sol = solve_ivp(rhs, (0, length), [0.0, 0.0], method="DOP853",
                    events=reached, dense_output=True, rtol=1e-10,
                    atol=[1e-2, 1e-12], max_step=length / 50)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0][0], sol.sol


# Width, interface field and profile against direct integration
w = width_formula(barrier)
E_s = E0 * np.sinh(w / w0)
w_num, E_num, profile = integrate_poisson(barrier)
assert abs(w_num / w - 1) < 1e-6
assert abs(E_num / E_s - 1) < 1e-6
E_mid = E0 * np.sinh(w / (2 * w0))
phi_mid = phi0 * (np.cosh(w / (2 * w0)) - 1)
assert np.allclose(profile(w / 2), [E_mid, phi_mid], rtol=1e-6)
series = []
for phi in (0.1, 0.3, 1.0, 2.0):
    w_series = integrate_poisson(phi)[0]
    assert abs(w_series / width_formula(phi) - 1) < 1e-6
    assert w_series < width_linear(phi)
    series.append((phi, w_series, width_linear(phi)))

# Displacement from the definition of the differential permittivity
D_num = quad(diff_perm, 0, E_s, epsabs=0, epsrel=1e-10)[0]
assert abs(D_num / (eps * E0 * np.arcsinh(E_s / E0)) - 1) < 1e-8
assert abs(D_num / (rho * w) - 1) < 1e-8

# Small- and large-barrier limits, using integrated widths
small = 0.05
deficit = 1 - (integrate_poisson(small * phi0)[0]
               / width_linear(small * phi0))
assert abs(deficit / small - 1 / 12) < 0.002
large = 200.0
w_large = integrate_poisson(large * phi0)[0]
assert abs(w_large / w0 - np.log(2 * large)) < 0.01

# Capacitance of one side from finite differences of integrated widths
step = 0.01
C_num = rho * (integrate_poisson(barrier + step)[0]
               - integrate_poisson(barrier - step)[0]) / (2 * step)
C = rho / E_s
inverse_C2 = 2 * barrier / (rho * eps) + (barrier / (eps * E0))**2
assert abs(C_num / C - 1) < 3e-4
assert abs(C_num**2 * inverse_C2 - 1) < 6e-4
C_linear = np.sqrt(rho * eps / (2 * barrier))

# If the law were the ratio D/E, the barrier would be bounded by phi0
u = np.sinh(np.linspace(0, 8, 20001))
D_ratio = u / np.sqrt(1 + u**2)
ratio_barrier = np.sum((u[1:] + u[:-1]) / 2 * np.diff(D_ratio))
assert abs(ratio_barrier - (1 - 1 / np.cosh(8))) < 1e-5
assert ratio_barrier < 1 < barrier / phi0


# Soft edge: doubly charged mobile vacancies in Boltzmann equilibrium
def soft_edge_width(temp):
    """Interface charge/(q*N); the variable is E^2/(2*E0^2)."""
    def rhs(phi, g):
        charge = -rho * np.expm1(-2 * q * phi / (kB * temp))
        field = E0 * np.sqrt(2 * np.maximum(g, 0))
        return charge / (diff_perm(field) * E0**2)
    sol = solve_ivp(rhs, (0, barrier), [0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13, max_step=barrier / 100)
    field = E0 * np.sqrt(2 * sol.y[0, -1])
    return quad(diff_perm, 0, field, epsabs=0, epsrel=1e-10)[0] / rho


T_hot = 500.0
soft = {}
for temp in (T, T_hot):
    soft[temp] = soft_edge_width(temp)
    shifted = barrier - kB * temp / (2 * q)
    assert abs(soft[temp] / width_formula(shifted) - 1) < 1e-5


# Landau law with the same first field correction
def landau_field(D):
    return D / eps + D**3 / (6 * eps**3 * E0**2)


D_test, dD = 0.1 * eps * E0, 1e-4 * eps * E0
landau_perm = 2 * dD / (landau_field(D_test + dD)
                        - landau_field(D_test - dD))
drop_landau = 1 - landau_perm / eps
drop_law = 1 - diff_perm(landau_field(D_test)) / eps
assert abs(drop_landau / drop_law - 1) < 0.01
w_landau = w0 * np.sqrt(-6 + np.sqrt(36 + 24 * barrier / phi0))
energy = quad(landau_field, 0, rho * w_landau, epsabs=0)[0]
assert abs(energy / (rho * barrier) - 1) < 1e-8


# A field-independent background permittivity
def width_from_law(perm):
    def excess(field):
        return quad(lambda E: E * perm(E), 0, field, epsabs=0,
                    epsrel=1e-10)[0] / rho - barrier
    field = brentq(excess, 0.01 * E0, 20 * E0, rtol=1e-12)
    return quad(perm, 0, field, epsabs=0, epsrel=1e-10)[0] / rho


background = 5.0
assert abs(width_from_law(diff_perm) / w - 1) < 1e-7
w_background = width_from_law(
    lambda E: background * const.epsilon_0
    + (1 - background / eps_rel) * diff_perm(E))

# Thermally assisted tunnelling of holes through the two-sided barrier:
# only the exponent at the most favourable energy is counted, which
# understates the lowering given by a thermal average of the transmission
hole_mass = 1.0 * const.m_e


def tunnel_exponent(U):
    turning = w - w0 * np.arccosh(1 + U / phi0)

    def root(t):
        phi = phi0 * (np.cosh((w - t * turning) / w0) - 1)
        return np.sqrt(max(phi - U, 0.0))
    integral = quad(root, 0, 1, epsabs=1e-11, epsrel=1e-9)[0]
    return 4 * turning * np.sqrt(2 * hole_mass * q) * integral / hbar


best = minimize_scalar(
    lambda U: U + thermal_voltage * tunnel_exponent(U),
    bounds=(0.5 * barrier, barrier), method="bounded",
    options={"xatol": 1e-8})
lowering = barrier - best.fun
momentum = hbar * q * E_s / (4 * kB * T)
lowering_triangle = momentum**2 / (2 * hole_mass * q) / 3
assert abs(lowering / lowering_triangle - 1) < 0.15

# Other neglected effects, with rough inputs
breakdown = 2.0 * MVcm
lattice = 0.39 * nm
vacancy_filling = (N / 2) / (3 / lattice**3)
fluctuation = 1 / np.sqrt(N * w**3)
band_depth, band_states = 1.6, 1e27
electrons = band_states * np.exp(-(band_depth - barrier)
                                 / thermal_voltage)

# Use at higher temperature, same barrier, rough Curie-Weiss law
T_curie = 35.0
shrink = (T - T_curie) / (T_hot - T_curie)
hot = []
for power in (1.0, 1.5):
    E0_hot = E0 * shrink**(-power)
    eps_hot = eps * shrink
    hot.append((E0_hot, width_formula(
        barrier, eps_hot * E0_hot / rho, eps_hot * E0_hot**2 / rho)))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("zero-field relative permittivity", eps_rel)
show("field scale E0", E0 / MVcm, "MV/cm")
show("acceptor density N", N / 1e6, "cm^-3")
show("barrier", barrier, "V")
show("temperature", T, "K")
show("width scale w0", w0 / nm, "nm")
show("potential scale phi0", phi0, "V")
show("barrier/phi0", barrier / phi0)
show("w/w0", w / w0)
show("width, formula", w / nm, "nm", 6)
show("width, integrated Poisson", w_num / nm, "nm", 6)
show("width, linear dielectric", width_linear(barrier) / nm, "nm")
show("interface field", E_s / MVcm, "MV/cm")
show("interface field, linear",
     rho * width_linear(barrier) / eps / MVcm, "MV/cm")
show("relative diff. permittivity at interface",
     diff_perm(E_s) / const.epsilon_0)
show("mid-layer field", E_mid / MVcm, "MV/cm")
show("mid-layer potential", phi_mid, "V")
show("charge per side", rho * w * 100, "uC/cm2")
show("core charge, both sides", 2 * rho * w * 100, "uC/cm2")
show("capacitance per side", C * 100, "uF/cm2")
show("capacitance per side, linear", C_linear * 100, "uF/cm2")
for phi, w_series, w_lin in series:
    print(f"barrier {phi:.1f} V: width {w_series / nm:.2f} nm, "
          f"linear {w_lin / nm:.2f} nm")
show("width deficit/(barrier/phi0), small barrier", deficit / small)
show("w/w0 at barrier/phi0 = 200", w_large / w0)
show("ln(2*200)", np.log(2 * large))
show("largest barrier if law were D/E", phi0, "V")
show("soft-edge effective width, 300 K", soft[T] / nm, "nm")
show("soft-edge eff. width, 500 K, 300 K dielectric",
     soft[T_hot] / nm, "nm")
show("width, Landau law", w_landau / nm, "nm")
show("interface field, Landau law",
     landau_field(rho * w_landau) / MVcm, "MV/cm")
show("background relative permittivity (rough)", background)
show("width with background", w_background / nm, "nm")
show("breakdown field (rough)", breakdown / MVcm, "MV/cm")
show("interface field/breakdown field", E_s / breakdown)
show("hole mass (rough)", hole_mass / const.m_e, "electron masses")
show("tunnelling lowering, best exponent only", lowering * 1e3, "meV", 3)
show("same, triangular barrier", lowering_triangle * 1e3, "meV", 3)
show("lattice constant (rough)", lattice / nm, "nm")
show("bulk vacancy site filling", vacancy_filling * 100, "%", 2)
show("mean dopant spacing", N**(-1 / 3) / nm, "nm", 3)
show("dopant number scatter in w^3", fluctuation * 100, "%", 2)
show("bulk Fermi level below band (rough)", band_depth, "eV")
show("band state density (rough)", band_states / 1e6, "cm^-3")
show("electron density at core", electrons / 1e6, "cm^-3", 2)
show("Curie-Weiss temperature (rough)", T_curie, "K")
show("relative permittivity at 500 K", eps_rel * shrink)
for name, (E0_hot, w_hot) in zip(("eps*E0 fixed", "Landau scaling"), hot):
    print(f"500 K, {name}: E0 {E0_hot / MVcm:.3f} MV/cm, "
          f"width {w_hot / nm:.2f} nm")
print("every check passed")
```

Running it gives:

```
zero-field relative permittivity: 300
field scale E0: 0.5 MV/cm
acceptor density N: 1e+20 cm^-3
barrier: 0.6 V
temperature: 300 K
width scale w0: 8.29 nm
potential scale phi0: 0.4145 V
barrier/phi0: 1.448
w/w0: 1.544
width, formula: 12.7961 nm
width, integrated Poisson: 12.7961 nm
width, linear dielectric: 14.1 nm
interface field: 1.117 MV/cm
interface field, linear: 0.8508 MV/cm
relative diff. permittivity at interface: 122.6
mid-layer field: 0.4254 MV/cm
mid-layer potential: 0.1297 V
charge per side: 20.5 uC/cm2
core charge, both sides: 41 uC/cm2
capacitance per side: 14.34 uF/cm2
capacitance per side, linear: 18.83 uF/cm2
barrier 0.1 V: width 5.65 nm, linear 5.76 nm
barrier 0.3 V: width 9.45 nm, linear 9.97 nm
barrier 1.0 V: width 15.74 nm, linear 18.21 nm
barrier 2.0 V: width 20.29 nm, linear 25.75 nm
width deficit/(barrier/phi0), small barrier: 0.08241
w/w0 at barrier/phi0 = 200: 5.996
ln(2*200): 5.991
largest barrier if law were D/E: 0.4145 V
soft-edge effective width, 300 K: 12.68 nm
soft-edge eff. width, 500 K, 300 K dielectric: 12.6 nm
width, Landau law: 12.87 nm
interface field, Landau law: 1.088 MV/cm
background relative permittivity (rough): 5
width with background: 12.83 nm
breakdown field (rough): 2 MV/cm
interface field/breakdown field: 0.5585
hole mass (rough): 1 electron masses
tunnelling lowering, best exponent only: 14.2 meV
same, triangular barrier: 14.8 meV
lattice constant (rough): 0.39 nm
bulk vacancy site filling: 0.099 %
mean dopant spacing: 2.15 nm
dopant number scatter in w^3: 6.9 %
bulk Fermi level below band (rough): 1.6 eV
band state density (rough): 1e+21 cm^-3
electron density at core: 1.6e+04 cm^-3
Curie-Weiss temperature (rough): 35 K
relative permittivity at 500 K: 171
500 K, eps*E0 fixed: E0 0.877 MV/cm, width 10.03 nm
500 K, Landau scaling: E0 1.162 MV/cm, width 10.27 nm
every check passed
```
